# Why periodic holes can increase ballistic phonon emission from a membrane: test program

```python
"""Ballistic phonon emission into a membrane with periodic square holes.

Result under test: flexural power per edge length is
  P/L = hbar/(2 pi^2) (mu/D)^(1/4) Gamma(5/2) zeta(5/2) (kB T/hbar)^(5/2),
mu = areal mass, D = bending rigidity. Holes of area fraction phi give
mu -> (1-phi) mu and D -> D_eff <= (1-phi) D, so long-wave emission rises.
Cell units: period a = 1, intact D = 1, intact mu = 1; frequency unit
sqrt(D/mu)/a^2; t = kB T / (hbar * frequency unit).
In-plane cell units: intact plate modulus E h/(1-nu^2) = 1, mu = 1.
"""
import numpy as np
from types import SimpleNamespace
from numpy.polynomial import polynomial as poly
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, zeta
from scipy.constants import hbar, k as kB

nu = 0.25
FLEX = gamma(2.5) * zeta(2.5)
INPL = 2 * zeta(3)

# ---------- closed power laws against quadrature over the k plane ----------


def plane_emission(omega, vx, cutoff, n=160):
    """Integral of omega*n(omega)*v_x over v_x > 0, with hbar = kB T = 1."""
    s, w = leggauss(n)
    q, w = cutoff * (s + 1) / 2, cutoff * w / 2
    kx, ky = np.meshgrid(q, q, indexing="ij")
    om = omega(kx, ky)
    f = om / np.expm1(np.minimum(om, 600)) * vx(kx, ky)
    return 2 * np.sum(np.outer(w, w) * f) / (2 * np.pi) ** 2


flex_quad = []
for ratio in (1.0, 16.0):                       # ratio = mu/D
    s0 = ratio ** -0.5
    val = plane_emission(lambda x, y: s0 * (x * x + y * y),
                         lambda x, y: 2 * s0 * x, np.sqrt(45 / s0))
    assert abs(val / (FLEX * ratio ** 0.25 / (2 * np.pi ** 2)) - 1) < 1e-6
    flex_quad.append(val)
val = plane_emission(lambda x, y: 2 * np.hypot(x, y),
                     lambda x, y: 2 * x / np.hypot(x, y), 22.0)
assert abs(val / (INPL / 2 / (2 * np.pi ** 2)) - 1) < 2e-3

# ---------- conforming bicubic Hermite elements on the unit cell ----------
gx, gw = leggauss(4)
gx, gw = (gx + 1) / 2, gw / 2
herm = np.array([[1, 0, -3, 2], [0, 1, -2, 1],
                 [0, 0, 3, -2], [0, 0, -1, 1]], float).T
SH = [poly.polyval(gx, poly.polyder(herm, m) if m else herm)
      for m in range(3)]
IX, SX, IY, SY = np.unravel_index(np.arange(16), (2, 2, 2, 2))
DX = IX[None, :] - IX[:, None]
DY = IY[None, :] - IY[:, None]


def make_cell(N, m):
    """N x N elements with a centred square hole of m x m elements."""
    h = 1.0 / N

    def g(p, q):
        return h ** (1 - p - q) * (SH[p] * gw) @ SH[q].T
    kr = np.kron
    bend = (kr(g(2, 2), g(0, 0)) + kr(g(0, 0), g(2, 2))
            + nu * (kr(g(2, 0), g(0, 2)) + kr(g(0, 2), g(2, 0)))
            + 2 * (1 - nu) * kr(g(1, 1), g(1, 1)))
    mass = kr(g(0, 0), g(0, 0))
    sh = (1 - nu) / 2
    kuu = kr(g(1, 1), g(0, 0)) + sh * kr(g(0, 0), g(1, 1))
    kvv = kr(g(0, 0), g(1, 1)) + sh * kr(g(1, 1), g(0, 0))
    kuv = nu * kr(g(1, 0), g(0, 1)) + sh * kr(g(0, 1), g(1, 0))
    lo = (N - m) // 2
    rows = []
    for ex in range(N):
        for ey in range(N):
            if lo <= ex < lo + m and lo <= ey < lo + m:
                continue
            node = ((ex + IX) % N) * N + (ey + IY) % N
            rows.append(4 * node + 2 * SX + SY)
    rows = np.array(rows)
    active, inv = np.unique(rows, return_inverse=True)
    return SimpleNamespace(h=h, bend=bend, mass=mass, n=len(active),
                           inplane=np.block([[kuu, kuv], [kuv.T, kvv]]),
                           dofs=inv.reshape(rows.shape),
                           fill=1 - (m / N) ** 2)


def assemble(dofs, n, element):
    A = np.zeros((n, n), dtype=element.dtype)
    np.add.at(A, (dofs[:, :, None], dofs[:, None, :]), element[None])
    return A


def static_modulus(dofs, n, element, fields, fixed):
    """Minimum cell energy matrix for imposed uniform curvature or strain."""
    K = assemble(dofs, n, element)
    f = np.zeros((n, 3))
    np.add.at(f, dofs, (element @ fields.T)[None])
    free = np.setdiff1d(np.arange(n), fixed)
    sol = np.linalg.solve(K[np.ix_(free, free)], f[free])
    return len(dofs) * fields @ element @ fields.T - f[free].T @ sol


def bending_modulus(c):
    h, x, y = c.h, c.h * IX, c.h * IY
    q = np.array([np.where(SX == 0, x * x / 2, h * x) * (SY == 0),
                  np.where(SY == 0, y * y / 2, h * y) * (SX == 0),
                  np.where(SX == 0, x, h) * np.where(SY == 0, y, h)])
    return static_modulus(c.dofs, c.n, c.bend, q, [0])


def inplane_modulus(c):
    h, x, y = c.h, c.h * IX, c.h * IY
    lx = np.where(SX == 0, x, h) * (SY == 0)
    ly = np.where(SY == 0, y, h) * (SX == 0)
    z = np.zeros(16)
    q = np.array([np.r_[lx, z], np.r_[z, ly], np.r_[ly, z]])
    return static_modulus(np.hstack([c.dofs, c.dofs + c.n]), 2 * c.n,
                          c.inplane, q, [0, c.n])


def D_dir(Dm, th):
    v = np.array([np.cos(th) ** 2, np.sin(th) ** 2, np.sin(th) * np.cos(th)])
    return np.einsum("i...,ij,j...->...", v, Dm, v)


def wave_speeds2(Cm, fill, th):
    B = np.array([[np.cos(th), 0], [0, np.sin(th)], [np.sin(th), np.cos(th)]])
    return np.linalg.eigvalsh(B.T @ Cm @ B / fill)


theta = np.linspace(0, 2 * np.pi, 1441)


def edge_width(kr):
    """Quarter of the closed integral of |dk_y|; equals k for a circle."""
    return np.sum(np.abs(np.diff(kr * np.sin(theta)))) / 4


def flex_gains(Dm, fill):
    kr = (fill / D_dir(Dm, theta)) ** 0.25
    length = np.sum(np.hypot(np.diff(kr * np.cos(theta)),
                             np.diff(kr * np.sin(theta))))
    return edge_width(kr), length / (2 * np.pi)


def inplane_gain(Cm, fill):
    c2 = np.array([wave_speeds2(Cm, fill, th) for th in theta])
    intact_sum = 1 + 1 / np.sqrt((1 - nu) / 2)
    return sum(edge_width(c2[:, j] ** -0.5) for j in (0, 1)) / intact_sum


def bloch(c, kx, ky, nb):
    """Squared frequencies and their k-derivatives of flexural Bloch waves."""
    ph = np.exp(1j * c.h * (kx * DX + ky * DY))
    Ke, Me = c.bend * ph, c.mass * ph
    U = eigh(assemble(c.dofs, c.n, Ke), assemble(c.dofs, c.n, Me),
             subset_by_index=[0, nb - 1])[1]
    Ue = U[c.dofs]

    def form(A):
        return np.sum(Ue.conj() * (A @ Ue), axis=(0, 1)).real
    norm = form(Me)
    lam = form(Ke) / norm                       # Rayleigh quotient
    grad = [(form(1j * c.h * d * Ke) - lam * form(1j * c.h * d * Me)) / norm
            for d in (DX, DY)]
    return lam, grad[0], grad[1]


def band_table(c, nk, nb=24):
    """Frequencies and edge-flux weights over the Brillouin zone."""
    s, w = leggauss(nk)
    q, w = np.pi * (s + 1) / 2, np.pi * w / 2
    om, wt = [], []
    for i in range(nk):
        for j in range(i, nk):
            lam, gx_, gy_ = bloch(c, q[i], q[j], nb)
            o = np.sqrt(np.maximum(lam, 1e-14))
            om.append(o)
            wt.append(w[i] * w[j] * (0.5 if i == j else 1.0)
                      * (abs(gx_) + abs(gy_)) / (2 * o))
    return np.array(om), np.array(wt)


def band_ratio(table, t):
    """Band-sum emission divided by the closed law of the intact plate."""
    om, wt = table
    power = np.sum(wt * om / np.expm1(np.minimum(om / t, 600)))
    return power / (FLEX * t ** 2.5)


# intact plate: static moduli and emission
intact = make_cell(5, 0)
assert np.allclose(D_dir(bending_modulus(intact), theta), 1, atol=1e-8)
assert np.allclose(wave_speeds2(inplane_modulus(intact), 1, 0.4),
                   [(1 - nu) / 2, 1], atol=1e-8)
tab0 = band_table(intact, 12)
for t in (0.15, 2.0):
    assert abs(band_ratio(tab0, t) - 1) < 0.01

# perforated plate: small-k Bloch frequencies against the static cell problem
cell5, cell10, cell20 = make_cell(5, 3), make_cell(10, 6), make_cell(20, 12)
D5, D10, D20 = [bending_modulus(c) for c in (cell5, cell10, cell20)]
fill = cell10.fill
for th in (0.0, np.pi / 8, np.pi / 4):
    r = [bloch(cell10, k * np.cos(th), k * np.sin(th), 2)[0][0] / k ** 4
         for k in (0.2, 0.4)]
    assert abs((4 * r[0] - r[1]) / 3 / (D_dir(D10, th) / fill) - 1) < 5e-3
C5, C10 = inplane_modulus(cell5), inplane_modulus(cell10)
for th in (0.0, np.pi / 4):
    k = 0.05
    ph = np.exp(1j * cell5.h * k * (np.cos(th) * DX + np.sin(th) * DY))
    d2 = np.hstack([cell5.dofs, cell5.dofs + cell5.n])
    lam = eigh(assemble(d2, 2 * cell5.n, cell5.inplane * np.tile(ph, (2, 2))),
               assemble(d2, 2 * cell5.n, np.kron(np.eye(2), cell5.mass * ph)),
               eigvals_only=True, subset_by_index=[0, 1])
    assert np.allclose(lam / k ** 2, wave_speeds2(C5, fill, th), rtol=5e-3)

# rigidity falls at least as much as mass, for every direction and hole size
hole_rows = []
for m in (2, 4, 6, 8):
    c = make_cell(10, m)
    Dm = bending_modulus(c)
    dd = D_dir(Dm, theta)
    assert dd.max() <= c.fill and dd.min() > 0
    ge, ga = flex_gains(Dm, c.fill)
    gi = inplane_gain(inplane_modulus(c), c.fill)
    assert ge > 1 and ga > 1 and gi > 1
    hole_rows.append((m / 10, c.fill, dd[0], D_dir(Dm, np.pi / 4), ge, ga, gi))
gain_edge, gain_avg = flex_gains(D10, fill)
gain_in = inplane_gain(C10, fill)

# ---------- worked example ----------
E, rho, h, a = 250e9, 3000.0, 30e-9, 300e-9
side = 0.6 * a
D = E * h ** 3 / (12 * (1 - nu ** 2))
mu = rho * h
T0 = hbar * np.sqrt(D / mu) / a ** 2 / kB
cL = np.sqrt(E / (rho * (1 - nu ** 2)))
cT = np.sqrt(E / (2 * rho * (1 + nu)))


def P_flex(T):
    return hbar / (2 * np.pi ** 2) * (mu / D) ** 0.25 * FLEX \
        * (kB * T / hbar) ** 2.5


def P_in(T):
    return hbar / (2 * np.pi ** 2) * (1 / cL + 1 / cT) * INPL \
        * (kB * T / hbar) ** 3


tab = band_table(cell10, 12)
tab5, tab5k = band_table(cell5, 12), band_table(cell5, 20)


def ratio_at(T):
    return band_ratio(tab, T / T0)


assert abs(band_ratio(tab, 0.1) / gain_edge - 1) < 0.02
assert tab[0][:, -1].min() / (0.1 / T0) > 12    # enough bands at 100 mK
assert ratio_at(0.1) < 1 < ratio_at(1e-3)
scan = np.linspace(1e-3, 0.1, 100)
first = next(i for i, T in enumerate(scan) if ratio_at(T) < 1)
T_cross = brentq(lambda T: ratio_at(T) - 1, scan[first - 1], scan[first])
k_shift = [band_ratio(tab5k, T / T0) / band_ratio(tab5, T / T0) - 1
           for T in (0.01, 0.05)]
m_shift = [ratio_at(T) / band_ratio(tab5, T / T0) - 1 for T in (0.01, 0.05)]
assert abs(k_shift[0]) < 0.05 and abs(m_shift[0]) < 0.05


def total_ratio(T):
    return (ratio_at(T) * P_flex(T) + gain_in * P_in(T)) \
        / (P_flex(T) + P_in(T))


# neglected effects
x_mean = 2.5 * zeta(3.5) / zeta(2.5)


def k_flex(T):
    return (mu / D) ** 0.25 * np.sqrt(x_mean * kB * T / hbar)


def tension_factor(stress, T):
    """Intact flexural emission with tension over that without."""
    Nt = stress * h

    def f(x):
        om = x * kB * T / hbar
        b = 4 * D * mu * om ** 2
        k2 = 2 * mu * om ** 2 / (Nt + np.sqrt(Nt ** 2 + b))
        return x / np.expm1(x) * np.sqrt(k2) / (mu / D) ** 0.25 \
            / np.sqrt(kB * T / hbar)
    return quad(f, 1e-9, 50, limit=200)[0] / FLEX


assert abs(tension_factor(1e-3, 0.01) - 1) < 1e-4


def lamb_shift(T):
    """Relative change of k from the Rayleigh-Lamb flexural branch."""
    om, k0 = x_mean * kB * T / hbar, k_flex(T)
    ct2 = E / (2 * rho * (1 + nu))
    cl2 = E * (1 - nu) / (rho * (1 + nu) * (1 - 2 * nu))

    def f(s):
        k = s * k0
        al, be = np.sqrt(k * k - om ** 2 / cl2), np.sqrt(k * k - om ** 2 / ct2)
        return (4 * k * k * al * be * np.tanh(be * h / 2)
                - (k * k + be * be) ** 2 * np.tanh(al * h / 2)) / k0 ** 4
    return brentq(f, 0.98, 1.5) - 1


assert abs(lamb_shift(0.01)) < 0.02
lig = a - side
odd = np.arange(1, 60, 2)
torsion_loss = 192 * h / (np.pi ** 5 * lig) * np.sum(
    np.tanh(odd * np.pi * lig / (2 * h)) / odd ** 5)

print(f"Young modulus {E/1e9:.0f} GPa, Poisson ratio {nu}, "
      f"density {rho:.0f} kg/m3")
print(f"thickness {h*1e9:.0f} nm, period {a*1e9:.0f} nm, "
      f"hole side {side*1e9:.0f} nm, ligament {lig*1e9:.0f} nm")
print(f"intact bending rigidity D = {D:.4e} N m")
print(f"intact areal mass mu = {mu:.3e} kg/m2")
print(f"temperature scale T0 = {T0*1e3:.3f} mK")
print(f"Gamma(5/2)zeta(5/2) = {FLEX:.5f}; 2 zeta(3) = {INPL:.5f}")
print(f"quadrature: emission factor for 16-fold mu/D = "
      f"{flex_quad[1]/flex_quad[0]:.6f}")
print("long-wave results by hole side/period (10x10 mesh):")
print(" side  mass  D(0deg) D(45deg) gain_edge gain_avg gain_inplane")
for r in hole_rows:
    print(f" {r[0]:.1f}  {r[1]:.3f}  {r[2]:.4f}  {r[3]:.4f}"
          f"   {r[4]:.4f}    {r[5]:.4f}   {r[6]:.4f}")
print(f"example: mass-only factor = {fill**0.25:.4f}")
print(f"example: rigidity-only factor = {gain_edge/fill**0.25:.4f}")
print(f"example: long-wave flexural gain, edge on axis = {gain_edge:.4f}")
for n_, D_ in ((5, D5), (10, D10), (20, D20)):
    print(f"mesh {n_}x{n_}: D(0)/D = {D_[0,0]:.4f}, D(45)/D = "
          f"{D_dir(D_, np.pi/4):.4f}, gain = {flex_gains(D_, fill)[0]:.4f}")
print(f"gain shift, mesh 10 to 20: "
      f"{100*(flex_gains(D20, fill)[0]/gain_edge-1):.2f} %")
print("flexural emission ratio, perforated/intact, from Bloch bands:")
for T in (1e-3, 2e-3, 5e-3, 0.01, 0.02, 0.05, 0.1):
    print(f" T = {T*1e3:5.0f} mK: ratio = {ratio_at(T):.3f}, "
          f"intact k*a = {k_flex(T)*a:.2f}")
print(f"ratio first falls to one at T = {T_cross*1e3:.1f} mK")
print(f"band-sum k-mesh shift at 10, 50 mK: {100*k_shift[0]:.2f}, "
      f"{100*k_shift[1]:.2f} %")
print(f"band-sum element-mesh shift (5 to 10) at 10, 50 mK: "
      f"{100*m_shift[0]:.2f}, {100*m_shift[1]:.2f} %")
print(f"intact flexural emission at 10 mK = {P_flex(0.01)*1e12:.2f} aW/um")
print(f"perforated flexural emission at 10 mK = "
      f"{ratio_at(0.01)*P_flex(0.01)*1e12:.2f} aW/um")
print(f"intact in-plane emission at 10 mK = {P_in(0.01)*1e12:.2f} aW/um")
print(f"total ratio with in-plane modes at 1, 10 mK: "
      f"{total_ratio(1e-3):.3f}, {total_ratio(0.01):.3f}")
print("neglected effects:")
for stress in (1e6, 1e7, 1e8):
    print(f" tension {stress/1e6:.0f} MPa: intact flexural emission factor "
          f"at 1, 10 mK = {tension_factor(stress, 1e-3):.3f}, "
          f"{tension_factor(stress, 0.01):.3f}")
print(f" finite thickness: k shift at 10, 100 mK = "
      f"{100*lamb_shift(0.01):.2f}, {100*lamb_shift(0.1):.2f} %")
print(f" ligament torsional stiffness overestimate = "
      f"{100*torsion_loss:.1f} % of thin-strip value")
print("all tests passed")
```

Printed output:

```
Young modulus 250 GPa, Poisson ratio 0.25, density 3000 kg/m3
thickness 30 nm, period 300 nm, hole side 180 nm, ligament 120 nm
intact bending rigidity D = 6.0000e-13 N m
intact areal mass mu = 9.000e-05 kg/m2
temperature scale T0 = 6.930 mK
Gamma(5/2)zeta(5/2) = 1.78329; 2 zeta(3) = 2.40411
quadrature: emission factor for 16-fold mu/D = 2.000000
long-wave results by hole side/period (10x10 mesh):
 side  mass  D(0deg) D(45deg) gain_edge gain_avg gain_inplane
 0.2  0.960  0.9137  0.9153   1.0124    1.0122   1.0505
 0.4  0.840  0.6966  0.7090   1.0479    1.0456   1.2652
 0.6  0.640  0.4385  0.4687   1.0991    1.0903   1.8450
 0.8  0.360  0.2026  0.2354   1.1546    1.1344   3.7287
example: mass-only factor = 0.8944
example: rigidity-only factor = 1.2289
example: long-wave flexural gain, edge on axis = 1.0991
mesh 5x5: D(0)/D = 0.4410, D(45)/D = 0.4700, gain = 1.0976
mesh 10x10: D(0)/D = 0.4385, D(45)/D = 0.4687, gain = 1.0991
mesh 20x20: D(0)/D = 0.4375, D(45)/D = 0.4683, gain = 1.0997
gain shift, mesh 10 to 20: 0.06 %
flexural emission ratio, perforated/intact, from Bloch bands:
 T =     1 mK: ratio = 1.099, intact k*a = 0.55
 T =     2 mK: ratio = 1.098, intact k*a = 0.78
 T =     5 mK: ratio = 1.097, intact k*a = 1.23
 T =    10 mK: ratio = 1.082, intact k*a = 1.74
 T =    20 mK: ratio = 1.003, intact k*a = 2.46
 T =    50 mK: ratio = 0.827, intact k*a = 3.89
 T =   100 mK: ratio = 0.698, intact k*a = 5.50
ratio first falls to one at T = 20.4 mK
band-sum k-mesh shift at 10, 50 mK: 0.00, -0.09 %
band-sum element-mesh shift (5 to 10) at 10, 50 mK: 0.13, -0.19 %
intact flexural emission at 10 mK = 65.39 aW/um
perforated flexural emission at 10 mK = 70.78 aW/um
intact in-plane emission at 10 mK = 8.05 aW/um
total ratio with in-plane modes at 1, 10 mK: 1.127, 1.166
neglected effects:
 tension 1 MPa: intact flexural emission factor at 1, 10 mK = 0.991, 0.999
 tension 10 MPa: intact flexural emission factor at 1, 10 mK = 0.927, 0.991
 tension 100 MPa: intact flexural emission factor at 1, 10 mK = 0.635, 0.927
 finite thickness: k shift at 10, 100 mK = 0.26, 2.55 %
 ligament torsional stiffness overestimate = 15.8 % of thin-strip value
all tests passed
```
